# Image attraction of water through graphene and its effect on oxide nucleation: test program

```python
"""Image attraction of a water dipole above a metal under transparent graphene.

Result under test: U(theta) = -K p^2 (1 + cos(theta)^2) / (16 d^3),
K = e^2/(4 pi eps0) in eV nm, p = dipole in e nm, d = height in nm,
theta = angle between dipole and surface normal. At d = 0.65 nm the energy
is far below kT ln(10), the gain needed for a tenfold Boltzmann factor.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto, dft, lib

lib.num_threads(1)
K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
DEBYE = 1e-21 / sc.c / sc.e * 1e9          # one debye in e nm

# Rough or round inputs
gap, water_height = 0.33, 0.32
d = gap + water_height
temperature = 400.0
kT = sc.k * temperature / sc.e
bond, angle = 0.096, np.radians(104.5)
lattice = 0.36                             # fcc Cu
plane_offset = 0.05                        # image plane beyond half-layer edge
water_excitation = 15.0
graphene_velocity = 1.0e6                  # m/s
spacing = 0.30                             # neighbours in the aligned patch

# ---- Water molecule: density, dipole, polarizability ----


def water_coordinates(axis, side):
    """Oxygen at the origin, hydrogens towards axis; result in bohr."""
    axis, side = np.array(axis, float), np.array(side, float)
    c, s = np.cos(angle / 2), np.sin(angle / 2)
    return np.array([0 * axis, c * axis + s * side,
                     c * axis - s * side]) * bond / BOHR


def make_molecule(coordinates):
    symbols = ["O", "H", "H"] * (len(coordinates) // 3)
    return gto.M(atom=[(a, tuple(x)) for a, x in zip(symbols, coordinates)],
                 unit="Bohr", basis="aug-cc-pvdz", verbose=0)


def solve_water(coordinates, field=(0, 0, 0), guess=None):
    """Density matrix, dipole and energy (atomic units) in a uniform field."""
    mol = make_molecule(coordinates)
    field = np.array(field, float)
    position = mol.intor("int1e_r")
    solver = dft.RKS(mol)
    solver.xc = "pbe0"
    solver.conv_tol = 1e-11
    core = solver.get_hcore() + np.einsum("x,xij->ij", field, position)
    solver.get_hcore = lambda *args: core
    solver.kernel(dm0=guess)
    assert solver.converged
    density = np.asarray(solver.make_rdm1())
    nuclear = mol.atom_charges() @ mol.atom_coords()
    dipole = nuclear - np.einsum("xij,ji->x", position, density)
    return density, dipole, solver.e_tot - field @ nuclear


shapes = {"down": water_coordinates((0, 0, -1), (1, 0, 0)),
          "up": water_coordinates((0, 0, 1), (1, 0, 0)),
          "flat": water_coordinates((1, 0, 0), (0, 1, 0))}
solved = {name: solve_water(x) for name, x in shapes.items()}
density_up, dipole_up, energy_up = solved["up"]
p = np.linalg.norm(dipole_up) * BOHR

strength = 0.002
response = []
for i in range(3):
    field = strength * np.eye(3)[i]
    _, moment, energy = solve_water(shapes["up"], field, density_up)
    response.append((moment[i] - dipole_up[i]) / strength)
# Energy in the field must reproduce the dipole from the density.
slope = (energy_up - energy) / strength - response[2] * strength / 2
assert abs(slope / dipole_up[2] - 1) < 1e-3
alpha = np.mean(response) * BOHR**3        # polarizability volume

# ---- Point-dipole image energy ----


def image_energy(height, cosine):
    return -K * p**2 * (1 + cosine**2) / (16 * height**3)


def work_from_infinity(height, theta, arm=0.004):
    """Integrate the force on two real charges from their image charges."""
    half = arm / 2 * np.array([np.sin(theta), np.cos(theta)])
    charge = np.array([1, -1]) * p / arm

    def force(z):
        real = np.array([[0, z] + half, [0, z] - half])
        image = real * [1, -1]
        total = 0.0
        for q1, r1 in zip(charge, real):
            for q2, r2 in zip(-charge, image):
                step = r1 - r2
                total += K * q1 * q2 * step[1] / np.linalg.norm(step)**3
        return total
    # z = height/t maps the path to infinity onto 0 < t < 1
    return quad(lambda t: force(height / t) * height / t**2, 0.02, 1,
                epsabs=1e-11, epsrel=1e-7)[0]


for theta in (0.0, 0.65, np.pi / 2):
    work = work_from_infinity(d, theta)
    assert abs(work / image_energy(d, np.cos(theta)) - 1) < 1e-3

upright, flat = -image_energy(d, 1), -image_energy(d, 0)

# ---- Full molecular density with its mirror density ----


def packed(density):
    return lib.pack_tril(2 * density - np.diag(np.diag(density)))


def density_image_energy(name, height):
    mirror_name = {"up": "down", "down": "up", "flat": "flat"}[name]
    real = shapes[name] + [0, 0, height / BOHR]
    mirror = real * [1, 1, -1]
    dm1, dm2 = solved[name][0], solved[mirror_name][0]
    mol1, mol2 = make_molecule(real), make_molecule(mirror)
    both = make_molecule(np.vstack([real, mirror]))
    n = mol1.nbas
    repulsion = both.intor("int2e", aosym="s4",
                           shls_slice=(0, n, 0, n, n, 2*n, n, 2*n))
    total = packed(dm1) @ repulsion @ packed(dm2)
    for mol, dm, centres in ((mol1, dm1, mirror), (mol2, dm2, real)):
        for z, centre in zip(mol1.atom_charges(), centres):
            with mol.with_rinv_origin(centre):
                total -= z * np.sum(dm * mol.intor("int1e_rinv"))
    for z1, r1 in zip(mol1.atom_charges(), real):
        for z2, r2 in zip(mol2.atom_charges(), mirror):
            total += z1 * z2 / np.linalg.norm(r1 - r2)
    return -0.5 * total * HARTREE


near = {name: density_image_energy(name, d) for name in shapes}
far = {name: density_image_energy(name, 2 * d) for name in shapes}
for name in shapes:
    cosine = 0 if name == "flat" else 1
    # Higher multipoles remain, so agreement is only asymptotic.
    assert abs(far[name] / image_energy(2 * d, cosine) - 1) < 0.05
    assert abs(near[name] / image_energy(d, cosine) - 1) < 0.20

# ---- Thermal weight ----
average_gain = quad(lambda c: np.exp(-image_energy(d, c) / kT), 0, 1)[0]
assert abs(average_gain - 1 - K * p**2 / (12 * d**3 * kT)) < 1e-3
upright_gain = np.exp(upright / kT)
needed = kT * np.log(10)
needed_height = (K * p**2 / (8 * needed))**(1 / 3)
assert upright_gain < 1.1 and needed > 20 * upright

# ---- Reflection by screening media ----


def reflected_energy(reflection, height):
    """Upright dipole; reflection(k) multiplies each surface wave."""
    integral = quad(lambda k: k**2 * reflection(k) * np.exp(-2*k*height),
                    0, 40 / height, epsabs=1e-10, epsrel=1e-9)[0]
    return K * p**2 * integral / 2


coupling = K * sc.e * 1e-9 / (sc.hbar * graphene_velocity)
g = np.pi * coupling / 2


def added_reflection(k):
    decay = np.exp(-2 * k * gap)
    return decay / ((1 + g) * (1 + g * (1 - decay)))


def matched_reflection(k, metal):
    """Solve potential continuity, charge jump and the lower boundary."""
    lower = [0, np.exp(-k*gap), np.exp(k*gap)] if metal else [0, 0, 1]
    matrix = np.array([[1, -1, -1], [1 + 2*g, 1, -1], lower])
    return -np.linalg.solve(matrix, [-1, 1 - 2*g, 0])[0]


for k in (0.3, 1.5, 4.0):
    difference = matched_reflection(k, True) - matched_reflection(k, False)
    assert abs(difference - added_reflection(k)) < 1e-10
    assert 0 < difference < np.exp(-2 * k * gap)
screened = reflected_energy(added_reflection, water_height)
sheet_alone = reflected_energy(lambda k: g / (1 + g), water_height)
assert screened < upright

# Copper as free electrons: Thomas-Fermi length and surface plasmon
electron_density = 4 / lattice**3
n_si = electron_density * 1e27
fermi = sc.hbar**2 * (3*np.pi**2*n_si)**(2/3) / (2*sc.m_e) / sc.e
screen_length = np.sqrt(2 * fermi / (12 * np.pi * K * electron_density))
plasmon = sc.hbar * np.sqrt(n_si*sc.e**2/(sc.epsilon_0*sc.m_e)) / sc.e
surface_plasmon = plasmon / np.sqrt(2)
half_layer = lattice / (2 * np.sqrt(3))


def metal_reflection(k):
    inside = np.sqrt(k**2 + screen_length**-2)
    return (inside - k) / (inside + k)


edge_height = d - half_layer
thomas_fermi = reflected_energy(metal_reflection, edge_height)
assert abs(thomas_fermi / -image_energy(edge_height + screen_length, 1)
           - 1) < 0.01
near_height = edge_height - plane_offset
shifted = -image_energy(near_height, 1)

# ---- Induced moment and dispersion ----
induction_gain = 1 / (1 - alpha / (4 * d**3))


def total_energy(relative_moment):
    """Energy in units of K p^2/(8 d^3), induced moment in units of p."""
    return (4 * d**3 / alpha * relative_moment**2
            - (1 + relative_moment)**2)


minimum = minimize_scalar(total_energy, bracket=(-0.1, 0.1)).fun
assert abs(-minimum - induction_gain) < 1e-7

c3 = (alpha * water_excitation * surface_plasmon
      / (8 * (water_excitation + surface_plasmon)))


def dispersion_integrand(t):
    x = water_excitation * np.tan(t)       # imaginary-frequency energy
    epsilon = 1 + plasmon**2 / x**2
    # The oscillator factor cancels the Jacobian of the tangent map.
    return water_excitation * (epsilon - 1) / (epsilon + 1)


c3_integral = alpha / (4*np.pi) * quad(dispersion_integrand, 1e-9,
                                       np.pi/2 - 1e-9)[0]
assert abs(c3_integral / c3 - 1) < 1e-5
dispersion = c3 / d**3
combined = shifted + c3 / near_height**3
combined_gain = np.exp(combined / kT)
assert combined < needed

# ---- Seven aligned upright dipoles ----
patch = [np.zeros(3)] + [spacing * np.array([np.cos(a), np.sin(a), 0])
                         for a in np.arange(6) * np.pi / 3]


def upright_pair(step):
    r = np.linalg.norm(step)
    return K * p**2 * (1 - 3 * step[2]**2 / r**2) / r**3


patch_image = -0.5 * sum(upright_pair(a - b + np.array([0, 0, 2*d]))
                         for a in patch for b in patch)
patch_repulsion = sum(upright_pair(patch[i] - patch[j])
                      for i in range(7) for j in range(i))
assert patch_repulsion > patch_image


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Metal-graphene gap (rough input)", gap, "nm", 2)
show("Graphene-oxygen height (rough input)", water_height, "nm", 2)
show("Dipole height d", d, "nm", 2)
show("Temperature (input)", temperature, "K", 0)
show("O-H length (input)", bond, "nm")
show("H-O-H angle (input)", np.degrees(angle), "degrees", 1)
show("Coulomb constant K", K, "eV nm", 5)
show("Water dipole, PBE0/aug-cc-pVDZ", p, "e nm", 5)
show("Water dipole, converted", p / DEBYE, "D")
show("Water polarizability volume", alpha * 1000, "1e-3 nm^3")
show("K p^2", K * p**2 * 1000, "meV nm^3", 4)
show("Upright image attraction", upright * 1000, "meV")
show("Flat image attraction", flat * 1000, "meV")
for name in ("down", "up", "flat"):
    show(f"Full-density attraction, H {name}", -near[name] * 1000, "meV")
for name in ("down", "up", "flat"):
    ratio = far[name] / image_energy(2*d, 0 if name == "flat" else 1)
    show(f"Full/point energy at 1.30 nm, H {name}", ratio, "", 4)
show("Thermal energy kT", kT * 1000, "meV", 2)
show("Orientation-averaged population factor", average_gain, "", 4)
show("Upright Boltzmann factor", upright_gain, "", 4)
show("Energy for tenfold factor", needed * 1000, "meV", 1)
show("Independent upright molecules for tenfold", needed / upright, "", 1)
show("Height for tenfold by image alone", needed_height, "nm")
show("Aligned field for tenfold", needed / p, "V/nm", 2)
show("Graphene velocity (rough input)", graphene_velocity/1e6, "1e6 m/s", 1)
show("Graphene response g", g, "", 2)
show("Metal contribution through responsive graphene", screened*1000, "meV")
show("Image attraction to graphene alone", sheet_alone * 1000, "meV", 2)
show("Cu lattice constant (rough input)", lattice, "nm", 2)
show("Cu free-electron density", electron_density, "nm^-3", 1)
show("Cu Fermi energy, free electrons", fermi, "eV", 2)
show("Thomas-Fermi length", screen_length, "nm", 4)
show("Half Cu(111) layer spacing", half_layer, "nm")
show("Thomas-Fermi upright attraction", thomas_fermi * 1000, "meV")
show("Image-plane offset beyond edge (rough input)", plane_offset, "nm", 2)
show("Height above shifted image plane", near_height, "nm")
show("Upright attraction, shifted plane", shifted * 1000, "meV", 2)
show("Induced-moment energy factor", induction_gain, "", 5)
show("Water excitation energy (rough input)", water_excitation, "eV", 0)
show("Cu surface-plasmon energy, free electrons", surface_plasmon, "eV", 2)
show("Dispersion coefficient C3", c3 * 1000, "meV nm^3")
show("Dispersion attraction at d", dispersion * 1000, "meV", 2)
show("Image plus dispersion, shifted plane", combined * 1000, "meV", 2)
show("Boltzmann factor of that sum", combined_gain, "", 3)
show("Aligned-patch spacing (input)", spacing, "nm", 2)
show("Seven-dipole total image attraction", patch_image * -1000
     if patch_image < 0 else patch_image * 1000, "meV", 1)
show("Seven-dipole direct repulsion", patch_repulsion * 1000, "meV", 0)
print("tests ok")
```

It prints:

```
Metal-graphene gap (rough input): 0.33 nm
Graphene-oxygen height (rough input): 0.32 nm
Dipole height d: 0.65 nm
Temperature (input): 400 K
O-H length (input): 0.096 nm
H-O-H angle (input): 104.5 degrees
Coulomb constant K: 1.43996 eV nm
Water dipole, PBE0/aug-cc-pVDZ: 0.03887 e nm
Water dipole, converted: 1.867 D
Water polarizability volume: 1.364 1e-3 nm^3
K p^2: 2.1761 meV nm^3
Upright image attraction: 0.991 meV
Flat image attraction: 0.495 meV
Full-density attraction, H down: 0.996 meV
Full-density attraction, H up: 0.967 meV
Full-density attraction, H flat: 0.518 meV
Full/point energy at 1.30 nm, H down: 1.0047
Full/point energy at 1.30 nm, H up: 0.9905
Full/point energy at 1.30 nm, H flat: 1.0115
Thermal energy kT: 34.47 meV
Orientation-averaged population factor: 1.0194
Upright Boltzmann factor: 1.0292
Energy for tenfold factor: 79.4 meV
Independent upright molecules for tenfold: 80.1
Height for tenfold by image alone: 0.151 nm
Aligned field for tenfold: 2.04 V/nm
Graphene velocity (rough input): 1.0 1e6 m/s
Graphene response g: 3.44
Metal contribution through responsive graphene: 0.068 meV
Image attraction to graphene alone: 6.43 meV
Cu lattice constant (rough input): 0.36 nm
Cu free-electron density: 85.7 nm^-3
Cu Fermi energy, free electrons: 7.09 eV
Thomas-Fermi length: 0.0552 nm
Half Cu(111) layer spacing: 0.104 nm
Thomas-Fermi upright attraction: 1.254 meV
Image-plane offset beyond edge (rough input): 0.05 nm
Height above shifted image plane: 0.496 nm
Upright attraction, shifted plane: 2.23 meV
Induced-moment energy factor: 1.00124
Water excitation energy (rough input): 15 eV
Cu surface-plasmon energy, free electrons: 7.69 eV
Dispersion coefficient C3: 0.867 meV nm^3
Dispersion attraction at d: 3.16 meV
Image plus dispersion, shifted plane: 9.33 meV
Boltzmann factor of that sum: 1.311
Aligned-patch spacing (input): 0.30 nm
Seven-dipole total image attraction: 38.1 meV
Seven-dipole direct repulsion: 1090 meV
tests ok
```
